# Polarized donor absorption in silicon compressed along [001]: test program

```python
"""Polarization rules for donor absorption in silicon compressed along [001].

Result under test: when the donor ground state is built from the two valleys
on the z axis, light with E along z excites 2p0 only, and light with E
perpendicular to z excites 2p+- only.

Symbols: m_l, m_t = longitudinal and transverse masses (units of m);
gamma = m_t/m_l; Delta = energy of the x,y valleys above the z valleys;
a, b = valley-orbit coupling of opposite and of perpendicular valleys;
w_z = weight of the ground state in the two z valleys; f = oscillator strength.
Envelope units: length a* = eps a0/m_t, energy Ry* = Ry m_t/eps^2, so that
H = -(d2/dx2 + d2/dy2) - gamma d2/dz2 - 2/r.
"""
import numpy as np
from numpy.polynomial.legendre import Legendre, leggauss
from numpy.polynomial.laguerre import laggauss
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import eval_genlaguerre

# ---------- 1. Two-valley lattice donor, no symmetry labels used ----------
sites = np.arange(-14, 15)
separation = sites[:, None] - sites[None, :]
safe = np.where(separation == 0, 1, separation)
parabola = np.where(separation == 0, np.pi**2 / 6, (-1.0)**separation / safe**2)
curv_x, curv_z, k_valley = 2.0, 0.75, 1.5
k_grid = 2 * np.pi * np.arange(512) / 512 - np.pi
band = 0.5 * curv_z * (np.abs(k_grid) - k_valley)**2
hops = np.array([np.mean(band * np.cos(k_grid * n)) for n in range(len(sites))])
kinetic_two_valley = hops[np.abs(separation)]
kinetic_envelope = curv_z * parabola
well = np.exp(-sites**2 / (2 * 6.0**2))
core = sites * np.exp(-sites**2 / (2 * 1.5**2))
centre = (sites == 0).astype(float)
kinetic_x = curv_x * parabola
x_states = eigh(kinetic_x - np.diag(well))[1][:, :6]


def in_x(matrix):
    return x_states.T @ matrix @ x_states


def product(op_x, op_y, op_z):
    return np.kron(np.kron(op_x, op_y), op_z)


one_x, one_z = np.eye(6), np.eye(len(sites))
pos_x = in_x(np.diag(sites.astype(float)))
op_pos_x = product(pos_x, one_x, one_z)
op_pos_y = product(one_x, pos_x, one_z)
op_pos_z = product(one_x, one_x, np.diag(sites.astype(float)))


def lattice_lines(kinetic_z, site_attraction, tetrahedral, shear, count):
    """Excitation energies and squared dipoles along z and in the plane."""
    kx, g = in_x(kinetic_x), in_x(np.diag(well))
    d, t = in_x(np.diag(centre)), in_x(np.diag(core))
    xg = in_x(np.diag(sites * well))
    ham = (product(kx, one_x, one_z) + product(one_x, kx, one_z)
           + product(one_x, one_x, kinetic_z)
           - product(g, g, np.diag(well))
           - site_attraction * product(d, d, np.diag(centre))
           + tetrahedral * product(t, t, np.diag(core))
           + shear * product(xg, g, np.diag(sites * well)))
    energy, vec = eigh(ham, subset_by_index=[0, count - 1])
    ground, final = vec[:, 0], vec[:, 1:]
    along = (final.T @ (op_pos_z @ ground))**2
    in_plane_x = (final.T @ (op_pos_x @ ground))**2
    in_plane_y = (final.T @ (op_pos_y @ ground))**2
    return energy[1:] - energy[0], along, in_plane_x, in_plane_y


def mixed_fraction(along, plane):
    """Largest strength that one level shows in its weaker polarization."""
    return np.max(np.minimum(along, plane)) / np.max(along)


exc, s_z, s_x, s_y = lattice_lines(kinetic_two_valley, 0.05, 0.1, 0.0, 14)
env_exc, env_z, env_x, env_y = lattice_lines(kinetic_envelope, 0, 0, 0, 7)
sheared = lattice_lines(kinetic_two_valley, 0.05, 0.1, 0.005, 14)
leak_symmetric = mixed_fraction(s_z, s_x + s_y)
leak_sheared = mixed_fraction(sheared[1], sheared[2] + sheared[3])
assert leak_symmetric < 1e-10
assert leak_sheared > 1e-3
# Small central-cell terms are present only in the lattice model: 3 percent.
ratio_z, ratio_x = s_z.sum() / env_z.sum(), s_x.sum() / env_x.sum()
assert abs(ratio_z - 1) < 0.03 and abs(ratio_x - 1) < 0.03
assert abs(exc[np.argmax(s_z)] / env_exc[np.argmax(env_z)] - 1) < 0.03
assert abs(exc[np.argmax(s_x + s_y)] / env_exc[np.argmax(env_x + env_y)] - 1) < 0.03

# ---------- 2. Symmetry count for the stressed donor site (D2d) ----------
s4 = np.array([[0, 1, 0], [-1, 0, 0], [0, 0, -1]])
mirror = np.array([[0, 1, 0], [1, 0, 0], [0, 0, 1]])
group = [np.linalg.matrix_power(s4, k) @ q for k in range(4)
         for q in (np.eye(3, dtype=int), mirror)]
assert len({tuple(g.ravel()) for g in group}) == 8
char_z = np.array([g[2, 2] for g in group])
char_xy = np.array([g[0, 0] + g[1, 1] for g in group])
valleys_kept = np.array([2 if g[2, 2] == 1 else 0 for g in group])
char_2p0, char_2ppm = valleys_kept * char_z, valleys_kept * char_xy
counts = [int(np.sum(u * v)) // 8 for u, v in
          ((char_z, char_2p0), (char_xy, char_2p0),
           (char_z, char_2ppm), (char_xy, char_2ppm))]
assert counts == [1, 0, 0, 2]

# ---------- 3. Envelope states with anisotropic mass ----------
# Basis functions are spherical in the coordinates (x, y, z/stretch), in which
# a flattened donor state is nearly round. r, c, s refer to these coordinates.
beta = 1.0
node, node_w = laggauss(50)
cosine, cosine_w = leggauss(40)
radius_1d = node / (2 * beta)
radial_w = node_w * np.exp(node) * radius_1d**2 / (2 * beta)
r = np.repeat(radius_1d, len(cosine))
c = np.tile(cosine, len(radius_1d))
s = np.sqrt(1 - c**2)
volume = np.outer(radial_w, cosine_w).ravel()


def true_distance(stretch):
    return r * np.sqrt(s**2 + (stretch * c)**2)


def make_basis(m, degrees, stretch, n_radial=14):
    """Values and true derivatives along rho and z; azimuthal factor cos(m phi)."""
    weight = stretch * volume * (2 * np.pi if m == 0 else np.pi)
    value, d_rho, d_z = [], [], []
    for l in degrees:
        poly = Legendre.basis(l)
        p1, p2 = poly.deriv(1)(c), poly.deriv(2)(c)
        ang, d_ang = (poly(c), -s * p1) if m == 0 else (s * p1, c * p1 - s**2 * p2)
        power = min(l, 1)
        for n in range(n_radial):
            order = 2 * power + 2
            front = r**power * np.exp(-beta * r)
            rad = front * eval_genlaguerre(n, order, 2 * beta * r)
            d_rad = (power / r - beta) * rad
            if n > 0:
                d_rad = d_rad - 2 * beta * front * eval_genlaguerre(
                    n - 1, order + 1, 2 * beta * r)
            norm = np.sqrt(np.sum(weight * (rad * ang)**2))
            value.append(rad * ang / norm)
            d_rho.append((s * d_rad * ang + c * rad * d_ang / r) / norm)
            d_z.append((c * d_rad * ang - s * rad * d_ang / r) / (norm * stretch))
    return m, weight, np.array(value).T, np.array(d_rho).T, np.array(d_z).T, stretch


def basis_set(stretch):
    """Bases for 1s-like, 2p0-like and 2p+--like states."""
    return (make_basis(0, range(0, 13, 2), stretch),
            make_basis(0, range(1, 14, 2), stretch),
            make_basis(1, range(1, 14, 2), stretch))


def solve(basis, gamma, extra=0.0):
    m, weight, value, d_rho, d_z, stretch = basis
    w = weight[:, None]
    turn = m * value / (r * s)[:, None]
    potential = (weight * (-2 / true_distance(stretch) + extra))[:, None]
    ham = (d_rho.T @ (w * d_rho) + turn.T @ (w * turn)
           + gamma * d_z.T @ (w * d_z) + value.T @ (potential * value))
    return eigh(ham, value.T @ (w * value))


def transitions(bases, gamma, extra=0.0):
    """Energies, vectors, and elements of z (to m=0) and x (to cos phi states)."""
    even, odd_z, odd_x = bases
    solved = [solve(basis, gamma, extra) for basis in bases]
    ground = even[2] @ solved[0][1][:, 0]
    z_true = even[5] * r * c
    z_el = solved[1][1].T @ (odd_z[2].T @ (odd_z[1] * z_true * ground))
    x_el = solved[2][1].T @ (odd_x[2].T @ (odd_x[1] * r * s * ground))
    return [pair[0] for pair in solved], [pair[1] for pair in solved], z_el, x_el


# Hydrogen limit, where energies and the 1s-2p dipole are known in closed form,
# in round coordinates and again in stretched ones.
round_bases = basis_set(1.0)
for bases, tol_e, tol_d in ((round_bases, 1e-6, 1e-5), (basis_set(0.8), 1e-4, 1e-4)):
    h_e, _, h_z, h_x = transitions(bases, 1.0)
    assert abs(h_e[0][0] + 1) < tol_e and abs(h_e[1][0] + 0.25) < tol_e
    assert abs(h_e[2][0] + 0.25) < tol_e
    assert abs(h_z[0]**2 - 2**15 / 3**10) < tol_d
    assert abs(h_x[0]**2 - 2**15 / 3**10) < tol_d

# Rough typical silicon values.
m_l, m_t, eps = 0.92, 0.19, 11.4
gamma = m_t / m_l
rydberg_mev = const.value("Rydberg constant times hc in eV") * 1e3
ry_star = rydberg_mev * m_t / eps**2
a_star = const.value("Bohr radius") * 1e9 * eps / m_t
stretch_si = 0.55
silicon_bases = basis_set(stretch_si)
even0, odd0, odd1 = silicon_bases
(e_s, e_p0, e_p1), (v_s, v_p0, v_p1), z_el, x_el = transitions(silicon_bases, gamma)

small = [solve(make_basis(m, ls, stretch_si, 12), gamma)[0][0] for m, ls in
         ((0, range(0, 9, 2)), (0, range(1, 10, 2)), (1, range(1, 10, 2)))]
basis_change = np.max(np.abs(np.array(small) - [e_s[0], e_p0[0], e_p1[0]]))
assert basis_change < 1e-3

# Velocity from derivatives against frequency times dipole.
grad_z = v_p0[:, 0] @ (odd0[2].T @ (odd0[1] * (even0[4] @ v_s[:, 0])))
grad_x = v_p1[:, 0] @ (odd1[2].T @ (odd1[1] * (even0[3] @ v_s[:, 0])))
assert abs(-2 * gamma * grad_z / ((e_p0[0] - e_s[0]) * z_el[0]) - 1) < 2e-3
assert abs(-2 * grad_x / ((e_p1[0] - e_s[0]) * x_el[0]) - 1) < 2e-3
f_all_z = (e_p0 - e_s[0]) * z_el**2 / m_t
f_all_x = (e_p1 - e_s[0]) * x_el**2 / m_t
assert abs(f_all_z.sum() * m_l - 1) < 2e-3
assert abs(f_all_x.sum() * m_t - 1) < 2e-3
# The same sum in the unstretched basis, to show what the angular cut-off costs.
round_e, _, round_z, _ = transitions(round_bases, gamma)
round_sum = np.sum((round_e[1] - round_e[0][0]) * round_z**2) / m_t

# ---------- 4. Six valleys, phosphorus donor, stress ----------
# Rough typical values: 1s levels below the band edge in meV, elastic constants
# in GPa, deformation potential in eV.
level_a1, level_t2, level_e = -46.0, -34.0, -33.0
c11, c12, xi_u = 166.0, 64.0, 9.0
b = (level_a1 - level_e) / 6
a = ((level_a1 + 2 * level_e) / 3 - level_t2) / 2
diagonal = level_t2 + a
axes = np.array([[1, 0, 0], [-1, 0, 0], [0, 1, 0], [0, -1, 0], [0, 0, 1], [0, 0, -1]])


def six_valley(delta):
    overlap = axes @ axes.T
    ham = np.where(overlap == 0, b, np.where(overlap == -1, a, diagonal))
    return np.linalg.eigh(ham + np.diag(delta * (axes[:, 2] == 0)))


def weight_formula(delta):
    gap = delta + 2 * b
    return 0.5 * (1 + gap / np.sqrt(gap**2 + 32 * b**2))


def splitting(stress_mpa):
    """Valley splitting in meV from the strain of the compressed cube."""
    stiffness = np.full((3, 3), c12) + (c11 - c12) * np.eye(3)
    strain = np.linalg.solve(stiffness, [0, 0, -stress_mpa / 1e3])
    return xi_u * 1e3 * (strain[0] - strain[2])


def valley_factors(amplitudes, direction):
    projection = (axes @ direction)**2
    return amplitudes**2 @ projection, amplitudes**2 @ (1 - projection)


free_levels, free_vec = six_valley(0.0)
assert np.allclose(free_levels, [level_a1] + [level_t2] * 3 + [level_e] * 2)
oblique = np.array([1.0, 2.0, -0.7])
oblique /= np.linalg.norm(oblique)
for direction in (np.array([0, 0, 1.0]), oblique):
    assert np.allclose(valley_factors(free_vec[:, 0], direction), [1 / 3, 2 / 3])
for delta in (0.0, 3.0, 20.0, 80.0):
    amp = six_valley(delta)[1][:, 0]
    assert abs(np.sum(amp[4:]**2) - weight_formula(delta)) < 1e-12
far = six_valley(3000.0)[1][:, 0]
assert abs(np.sum(far[:4]**2) / (8 * b**2 / 3000.0**2) - 1) < 0.01
stress = 600.0
delta = splitting(stress)
assert abs(delta - xi_u * stress / (c11 - c12)) < 1e-9 and delta > 0

levels, vectors = six_valley(delta)
w_z = np.sum(vectors[4:, 0]**2)
bind_2p0, bind_2ppm = -e_p0[0] * ry_star, -e_p1[0] * ry_star
photon_0, photon_pm = -bind_2p0 - levels[0], -bind_2ppm - levels[0]
hc_mev_um = const.h * const.c / const.e * 1e9

# ---------- 5. Sizes of neglected effects ----------
core_radius_nm = 0.5
distance = true_distance(stretch_si)
core_shape = -2 * np.exp(-distance * a_star / core_radius_nm) / distance
strength = brentq(lambda q: solve(even0, gamma, q * core_shape)[0][0] * ry_star
                  - levels[0], 0, 5)
(e_cc, e_cc0, e_cc1), _, z_cc, x_cc = transitions(
    silicon_bases, gamma, strength * core_shape)
f_cc0 = (e_cc0[0] - e_cc[0]) * z_cc[0]**2 / m_t
f_cc1 = (e_cc1[0] - e_cc[0]) * x_cc[0]**2 / m_t


def populations(temperature):
    kt = const.k * temperature / const.e * 1e3
    boltz = np.exp(-(levels - levels[0]) / kt)
    return boltz / boltz.sum()


pop10, pop77 = populations(10.0), populations(77.0)
orbit = odd1[2] @ v_p1[:, 0]
rms_nm = np.sqrt(np.sum(odd1[1] * distance**2 * orbit**2)) * a_star
phase = 2 * np.pi * np.sqrt(eps) * rms_nm * 1e-3 * photon_pm / hc_mev_um
density = 1e15
spacing_nm = (3 / (4 * np.pi * density))**(1 / 3) * 1e7
tilt_deg = 3.0
tilt_leak = np.tan(np.radians(tilt_deg))**2 * f_cc1 / f_cc0

print(f"lattice: wrong-polarization fraction, D2d kept = {leak_symmetric:.1e}")
print(f"lattice: wrong-polarization fraction, sheared = {leak_sheared:.4f}")
print(f"lattice/envelope strength, E along z = {ratio_z:.4f}")
print(f"lattice/envelope strength, E along x = {ratio_x:.4f}")
print("D2d counts (z:2p0, xy:2p0, z:2p+-, xy:2p+-) =", counts)
print(f"inputs: m_l = {m_l} m, m_t = {m_t} m, permittivity = {eps}")
print(f"inputs: C11 = {c11:.0f} GPa, C12 = {c12:.0f} GPa, Xi_u = {xi_u:.0f} eV")
print(f"inputs: 1s A1, T2, E = {level_a1:.0f}, {level_t2:.0f}, {level_e:.0f} meV")
print(f"mass ratio gamma = {gamma:.4f}")
print(f"a* = {a_star:.3f} nm, Ry* = {ry_star:.2f} meV")
print(f"envelope binding 1s = {-e_s[0] * ry_star:.2f} meV")
print(f"envelope binding 2p0 = {bind_2p0:.2f} meV")
print(f"envelope binding 2p+- = {bind_2ppm:.2f} meV")
print(f"largest change from smaller basis = {basis_change * ry_star:.4f} meV")
print(f"|<2p0|z|1s>| = {abs(z_el[0]) * a_star:.3f} nm")
print(f"|<2px|x|1s>| = {abs(x_el[0]) * a_star:.3f} nm")
print(f"f(2p0, E along z) = {f_all_z[0]:.3f}, sum over all = {f_all_z.sum():.4f}")
print(f"f(2p+-, E along x) = {f_all_x[0]:.3f}, sum over all = {f_all_x.sum():.4f}")
print(f"m/m_l = {1 / m_l:.4f}, m/m_t = {1 / m_t:.4f}")
print(f"sum for E along z in the unstretched basis = {round_sum:.4f}")
print(f"valley-orbit a = {a:.3f} meV, b = {b:.3f} meV, diagonal = {diagonal:.2f} meV")
for x_mpa in (0.0, 100.0, 300.0, 600.0):
    dl = splitting(x_mpa)
    lev, vec = six_valley(dl)
    print(f"stress {x_mpa:.0f} MPa: Delta = {dl:.2f} meV, "
          f"w_z = {np.sum(vec[4:, 0]**2):.4f}, ground = {lev[0]:.2f} meV")
print(f"example stress = {stress:.0f} MPa, weight outside z valleys = {1 - w_z:.4f}")
print(f"estimate 8 b^2/Delta^2 = {8 * b**2 / delta**2:.4f}")
print(f"2p0 line: {photon_0:.2f} meV = {hc_mev_um / photon_0:.1f} um, E along z")
print(f"2p+- line: {photon_pm:.2f} meV = {hc_mev_um / photon_pm:.1f} um, E normal to z")
print(f"upper-valley 2p+- line, E along z: {photon_pm + delta:.2f} meV")
print(f"z-valley ionization edge: {-levels[0]:.2f} meV")
print(f"central-cell model: radius = {core_radius_nm} nm, strength = {strength:.3f}")
print(f"central-cell dipoles: z = {abs(z_cc[0]) * a_star:.3f} nm, "
      f"x = {abs(x_cc[0]) * a_star:.3f} nm")
print(f"central-cell f: 2p0 = {f_cc0:.3f}, 2p+- = {f_cc1:.3f}")
print(f"f ratio 2p+-/2p0: plain = {f_all_x[0] / f_all_z[0]:.2f}, "
      f"central cell = {f_cc1 / f_cc0:.2f}")
print(f"next 1s level above ground = {levels[1] - levels[0]:.2f} meV")
print(f"its share of the 1s population: 10 K {pop10[1]:.4f}, 77 K {pop77[1]:.4f}")
print(f"share of four upper 1s levels: 10 K {pop10[2:].sum():.1e}, "
      f"77 K {pop77[2:].sum():.1e}")
print(f"polarizer tilt {tilt_deg:.0f} deg: 2p+-/2p0 strength = {tilt_leak:.4f}")
print(f"rms radius of 2p+- = {rms_nm:.2f} nm, photon phase across it = {phase:.5f} rad")
print(f"donor density {density:.0e} cm^-3: sphere radius per donor = {spacing_nm:.1f} nm")
print("all assertions hold")
```

Printed output:

```
lattice: wrong-polarization fraction, D2d kept = 1.8e-30
lattice: wrong-polarization fraction, sheared = 0.0776
lattice/envelope strength, E along z = 0.9940
lattice/envelope strength, E along x = 0.9953
D2d counts (z:2p0, xy:2p0, z:2p+-, xy:2p+-) = [1, 0, 0, 2]
inputs: m_l = 0.92 m, m_t = 0.19 m, permittivity = 11.4
inputs: C11 = 166 GPa, C12 = 64 GPa, Xi_u = 9 eV
inputs: 1s A1, T2, E = -46, -34, -33 meV
mass ratio gamma = 0.2065
a* = 3.175 nm, Ry* = 19.89 meV
envelope binding 1s = 31.23 meV
envelope binding 2p0 = 11.50 meV
envelope binding 2p+- = 6.39 meV
largest change from smaller basis = 0.0000 meV
|<2p0|z|1s>| = 1.137 nm
|<2px|x|1s>| = 1.595 nm
f(2p0, E along z) = 0.669, sum over all = 1.0870
f(2p+-, E along x) = 1.658, sum over all = 5.2631
m/m_l = 1.0870, m/m_t = 5.2632
sum for E along z in the unstretched basis = 1.0895
valley-orbit a = -1.667 meV, b = -2.167 meV, diagonal = -35.67 meV
stress 0 MPa: Delta = 0.00 meV, w_z = 0.3333, ground = -46.00 meV
stress 100 MPa: Delta = 8.82 meV, w_z = 0.6720, ground = -41.61 meV
stress 300 MPa: Delta = 26.47 meV, w_z = 0.9374, ground = -38.92 meV
stress 600 MPa: Delta = 52.94 meV, w_z = 0.9848, ground = -38.09 meV
example stress = 600 MPa, weight outside z valleys = 0.0152
estimate 8 b^2/Delta^2 = 0.0134
2p0 line: 26.60 meV = 46.6 um, E along z
2p+- line: 31.70 meV = 39.1 um, E normal to z
upper-valley 2p+- line, E along z: 84.64 meV
z-valley ionization edge: 38.09 meV
central-cell model: radius = 0.5 nm, strength = 0.730
central-cell dipoles: z = 0.863 nm, x = 1.176 nm
central-cell f: 2p0 = 0.518, 2p+- = 1.150
f ratio 2p+-/2p0: plain = 2.48, central cell = 2.22
next 1s level above ground = 4.09 meV
its share of the 1s population: 10 K 0.0086, 77 K 0.3502
share of four upper 1s levels: 10 K 5.4e-26, 77 K 6.8e-04
polarizer tilt 3 deg: 2p+-/2p0 strength = 0.0061
rms radius of 2p+- = 13.72 nm, photon phase across it = 0.00744 rad
donor density 1e+15 cm^-3: sphere radius per donor = 62.0 nm
all assertions hold
```
